# Phonon-Assisted Resonance Between Landau Levels of Two GaAs Subbands: test program

```python
"""
Result under test: an electron in Landau level 0 of the upper subband can emit
one LO phonon and land in Landau level n of the lower subband when
    E21 = E_LO + n * hbar*e*B/m,   B_n = m*(E21 - E_LO)/(n*hbar*e).
E21: zero-field subband separation, E_LO: phonon energy, m: effective mass,
B: field along the growth axis, l: magnetic length, l^2 = hbar/(e*B).
Energies are in meV, lengths in nm, fields in T, times in ps.
The program also tests the phonon matrix element, the emission rate, and the
change of the resonance field caused by a nonparabolic (Kane) band.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_hermite, gammaln

# Inputs of the exercise
E21, E_LO, mass_ratio, order = 150.0, 36.0, 0.067, 4
# Rough typical GaAs values, used only to size neglected effects and rates
gap, eps_inf, eps_static, g_factor, sigma = 1500.0, 10.9, 12.9, -0.44, 5.0

meV = 1e-3 * const.e
mass = mass_ratio * const.m_e
kinetic = const.hbar**2 / (2 * mass) / meV * 1e18      # hbar^2/2m, meV nm^2
cyc_per_tesla = const.hbar * const.e / mass / meV      # meV/T
hbar_ps = const.hbar / meV * 1e12                      # meV ps
surplus = E21 - E_LO


def length_squared(field):
    return const.hbar / (const.e * field) * 1e18


def phonon_field(n):
    return surplus / (n * cyc_per_tesla)


B_res = phonon_field(order)
cyc_res = cyc_per_tesla * B_res
l_res = math.sqrt(length_squared(B_res))

# --- Crossing located by diagonalization, without the resonance formula ---
well_width = math.pi * math.sqrt(3 * kinetic / E21)


def lowest_levels(potential, step, count):
    diagonal = 2 * kinetic / step**2 + potential
    off = np.full(len(potential) - 1, -kinetic / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


well_points = 1500
well_levels = lowest_levels(np.zeros(well_points),
                            well_width / (well_points + 1), 2)
assert abs(well_levels[1] - well_levels[0] - E21) < 0.01

x_grid = np.linspace(-55.0, 55.0, 2201)


def landau_numeric(field, k_y):
    potential = kinetic * (k_y + x_grid / length_squared(field))**2
    return lowest_levels(potential, x_grid[1] - x_grid[0], order + 1)


landau_a = landau_numeric(B_res, 0.0)
landau_b = landau_numeric(B_res, 0.15)
assert np.allclose(landau_a, (np.arange(order + 1) + 0.5) * cyc_res, atol=0.02)
assert np.allclose(landau_a, landau_b, atol=0.005)


def numeric_mismatch(field):
    lev = landau_numeric(field, 0.1)
    return (well_levels[1] + lev[0]) - (well_levels[0] + lev[order]) - E_LO


B_numeric = brentq(numeric_mismatch, 10.0, 25.0, xtol=1e-6)
assert abs(B_numeric - B_res) < 0.01

# --- Phonon matrix element between Landau levels, by quadrature ---
u = np.linspace(-14.0, 14.0, 4001)                     # x in units of l
du = u[1] - u[0]


def oscillator(n, x):
    norm = 1 / math.sqrt(2.0**n * math.factorial(n) * math.sqrt(math.pi))
    return norm * eval_hermite(n, x) * np.exp(-x**2 / 2)


def overlap_squared(s, angle):
    q = math.sqrt(2 * s)
    product = oscillator(order, u) * oscillator(0, u - q * math.sin(angle))
    return abs(np.sum(product * np.exp(1j * q * math.cos(angle) * u)) * du)**2


def lateral_weight(n, s):
    return np.exp(n * np.log(s) - s - gammaln(n + 1))


for s_test in (0.7, 4.0, 7.5):
    for angle in (0.0, 0.6, 1.5):
        assert abs(overlap_squared(s_test, angle)
                   - lateral_weight(order, s_test)) < 1e-8
best = minimize_scalar(lambda s: -overlap_squared(s, 0.6),
                       bounds=(1.0, 9.0), method='bounded')
assert abs(best.x - order) < 1e-3
q_zero = math.sqrt(surplus / kinetic)                  # zero-field transition
assert abs(math.sqrt(2 * best.x) / l_res - q_zero) < 1e-3

# --- Emission rate from the Froehlich coupling, phonons at T = 0 ---
nz = 220
dz = well_width / nz
z = (np.arange(nz) + 0.5) * dz
rho = (2 / well_width * np.sin(math.pi * z / well_width)
       * np.sin(2 * math.pi * z / well_width))
distance = np.abs(z[:, None] - z[None, :])


def layer_factor(q):
    return rho @ np.exp(-q * distance) @ rho * dz**2 / (2 * q)


qz = np.linspace(-15.0, 15.0, 3001)
fourier = np.exp(1j * np.outer(qz, z)) @ rho * dz
layer_fourier = (np.sum(np.abs(fourier)**2 / (q_zero**2 + qz**2))
                 * (qz[1] - qz[0]) / (2 * math.pi))
assert abs(layer_fourier / layer_factor(q_zero) - 1) < 5e-3

q_grid = np.arange(1, 1001) * 0.003
layer_grid = np.array([layer_factor(q) for q in q_grid])
coupling = (const.e**2 / (2 * const.epsilon_0) / meV * 1e9
            * E_LO * (1 / eps_inf - 1 / eps_static))   # meV^2 nm


def coupling_squared(field, n):
    l2 = length_squared(field)
    weight = lateral_weight(n, q_grid**2 * l2 / 2)
    mean = np.sum(weight * layer_grid * q_grid) * l2 * 0.003
    return coupling * mean / (2 * math.pi * l2)


def emission_rate(field):
    cyc = cyc_per_tesla * field
    total = 0.0
    for n in range(int((surplus + 8 * sigma) / cyc) + 2):
        detuning = surplus - n * cyc
        if abs(detuning) < 8 * sigma:
            line = (math.exp(-detuning**2 / (2 * sigma**2))
                    / (sigma * math.sqrt(2 * math.pi)))
            total += coupling_squared(field, n) * line
    return 2 * math.pi / hbar_ps * total


rate_zero = (2 * math.pi / hbar_ps * coupling * layer_factor(q_zero)
             / (4 * math.pi * kinetic))
rate_low = emission_rate(1.0)
# At 1 T the rate still differs from its zero-field value by about 0.3 %
assert abs(rate_low / rate_zero - 1) < 0.03
peak = minimize_scalar(lambda b: -emission_rate(b),
                       bounds=(15.2, 18.0), method='bounded')
assert abs(peak.x - B_res) < 0.15
B_between = phonon_field(order + 0.5)
rate_res, rate_between = emission_rate(B_res), emission_rate(B_between)
assert rate_res > rate_zero > rate_between
g_coupling = math.sqrt(coupling_squared(B_res, order))

# --- Nonparabolic band: E*(1 + E/gap) = parabolic energy ---


def kane_energy(parabolic):
    return gap / 2 * (math.sqrt(1 + 4 * parabolic / gap) - 1)


eps1 = brentq(lambda e: kane_energy(4 * e) - kane_energy(e) - E21, 20, 150)


def kane_difference(field):
    cyc = cyc_per_tesla * field
    return (kane_energy(4 * eps1 + cyc / 2)
            - kane_energy(eps1 + (order + 0.5) * cyc))


B_kane = brentq(lambda b: kane_difference(b) - E_LO, 10, 30)


def kane_matrix_levels(subband, field):
    size = 40
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    root = math.sqrt(2 * length_squared(field))
    kx = (lower + lower.T) / root
    ky = (lower - lower.T) / (1j * root)
    kz = subband * math.sqrt(eps1 / kinetic) * np.eye(size)
    momentum = math.sqrt(gap * kinetic)
    h = np.zeros((4 * size, 4 * size), dtype=complex)
    for i, k in enumerate((kx, ky, kz), start=1):
        block = slice(i * size, (i + 1) * size)
        h[:size, block] = momentum * k
        h[block, :size] = momentum * k.conj().T
        h[block, block] = -gap * np.eye(size)
    values = np.linalg.eigvalsh(h)
    return values[values > 0][:order + 1]


kane_upper = kane_matrix_levels(2, B_kane)
kane_lower = kane_matrix_levels(1, B_kane)
for n in range(order + 1):
    formula = kane_energy(eps1 + (n + 0.5) * cyc_per_tesla * B_kane)
    assert abs(kane_lower[n] - formula) < 1e-6
assert abs(kane_upper[0] - kane_lower[order] - E_LO) < 1e-6

# --- Remaining sizes ---
kT = {T: const.k * T / meV for T in (77, 300)}
mu_B = const.physical_constants['Bohr magneton'][0] / meV
elastic = {n: E21 / (n * cyc_per_tesla) for n in (5, 6)}


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("subband separation", E21, "meV", 1)
show("LO phonon energy", E_LO, "meV", 1)
show("effective mass / electron mass", mass_ratio)
show("energy left for Landau quanta", surplus, "meV", 1)
show("cyclotron energy per tesla", cyc_per_tesla, "meV/T", 4)
show("cyclotron energy at resonance", cyc_res, "meV", 2)
show("resonance field, formula", B_res, "T")
show("resonance field, diagonalization", B_numeric, "T")
for n in (3, 5):
    show(f"phonon resonance field, n={n}", phonon_field(n), "T", 2)
for n in (5, 6):
    show(f"elastic crossing field, n={n}", elastic[n], "T", 2)
show("elastic n=5 detuning at resonance", E21 - 5 * cyc_res, "meV", 2)
show("magnetic length at resonance", l_res, "nm")
show("s at largest matrix element, quadrature", best.x)
show("largest squared matrix element", -best.fun, "", 4)
show("zero-field phonon wavevector", q_zero, "1/nm", 4)
show("infinite-well width, parabolic", well_width, "nm", 2)
show("high-frequency dielectric constant (rough)", eps_inf, "", 1)
show("static dielectric constant (rough)", eps_static, "", 1)
show("level broadening sigma (rough)", sigma, "meV", 1)
show("sigma expressed as field", sigma / (order * cyc_per_tesla), "T", 2)
show("rate at 1 T / zero-field rate", rate_low / rate_zero)
show("field of local emission-rate maximum near resonance", peak.x, "T", 2)
show("emission lifetime, zero field", 1 / rate_zero, "ps", 2)
show("emission lifetime, resonance", 1 / rate_res, "ps", 2)
show("field midway in energy, n=4.5", B_between, "T", 2)
show("emission lifetime, midway", 1 / rate_between, "ps", 2)
show("phonon coupling at resonance", g_coupling, "meV", 2)
show("hbar * rate at resonance", hbar_ps * rate_res, "meV", 2)
show("broadening full width at half maximum",
     2 * math.sqrt(2 * math.log(2)) * sigma, "meV", 1)
show("band gap in Kane model (rough)", gap, "meV", 0)
show("Kane well width", math.pi * math.sqrt(kinetic / eps1), "nm", 2)
show("Kane lower subband edge", kane_energy(eps1), "meV", 1)
show("Kane upper subband edge", kane_energy(4 * eps1), "meV", 1)
show("Kane resonance field", B_kane, "T", 2)
show("Kane field shift", B_kane - B_res, "T", 2)
show("Kane relative field shift", 100 * (B_kane / B_res - 1), "%", 1)
show("Kane level difference at constant-mass field",
     kane_difference(B_res), "meV", 1)
show("g factor (rough)", g_factor, "", 2)
show("spin splitting at resonance", abs(g_factor) * mu_B * B_res, "meV", 2)
for T in (77, 300):
    show(f"phonon occupation at {T} K",
         1 / math.expm1(E_LO / kT[T]), "", 4)
    show(f"Landau Boltzmann factor at {T} K",
         math.exp(-cyc_res / kT[T]), "", 4)
print("every check passed")
```

It prints:

```
subband separation: 150.0 meV
LO phonon energy: 36.0 meV
effective mass / electron mass: 0.067
energy left for Landau quanta: 114.0 meV
cyclotron energy per tesla: 1.7279 meV/T
cyclotron energy at resonance: 28.50 meV
resonance field, formula: 16.494 T
resonance field, diagonalization: 16.495 T
phonon resonance field, n=3: 21.99 T
phonon resonance field, n=5: 13.20 T
elastic crossing field, n=5: 17.36 T
elastic crossing field, n=6: 14.47 T
elastic n=5 detuning at resonance: 7.50 meV
magnetic length at resonance: 6.317 nm
s at largest matrix element, quadrature: 4.000
largest squared matrix element: 0.1954
zero-field phonon wavevector: 0.4477 1/nm
infinite-well width, parabolic: 10.59 nm
high-frequency dielectric constant (rough): 10.9
static dielectric constant (rough): 12.9
level broadening sigma (rough): 5.0 meV
sigma expressed as field: 0.72 T
rate at 1 T / zero-field rate: 0.997
field of local emission-rate maximum near resonance: 16.51 T
emission lifetime, zero field: 0.86 ps
emission lifetime, resonance: 0.40 ps
field midway in energy, n=4.5: 14.66 T
emission lifetime, midway: 5.52 ps
phonon coupling at resonance: 1.81 meV
hbar * rate at resonance: 1.65 meV
broadening full width at half maximum: 11.8 meV
band gap in Kane model (rough): 1500 meV
Kane well width: 9.77 nm
Kane lower subband edge: 56.6 meV
Kane upper subband edge: 206.6 meV
Kane resonance field: 18.91 T
Kane field shift: 2.41 T
Kane relative field shift: 14.6 %
Kane level difference at constant-mass field: 49.6 meV
g factor (rough): -0.44
spin splitting at resonance: 0.42 meV
phonon occupation at 77 K: 0.0044
Landau Boltzmann factor at 77 K: 0.0136
phonon occupation at 300 K: 0.3306
Landau Boltzmann factor at 300 K: 0.3321
every check passed
```
